# Four trigonal Jahn-Teller minima of an orbital triplet coupled linearly to a t2 mode: a program that tests the result

```python
"""
Result under test: an orbital triplet (x, y, z) coupled linearly to a t2 mode,
    H(Q) = K |Q|^2 / 2 + V (Qx Gx + Qy Gy + Qz Gz),
has exactly four minima on its lowest sheet, all on trigonal axes,
with stabilization energy E_JT = 2 V^2 / (3 K).
Q: mode coordinates; K: stiffness; V: off-diagonal coupling per unit Q;
Gk: symmetric matrix with unit elements between the two orbitals other than k.
F: coupling to an e mode, whose own stabilization energy is F^2 / (2 K_E).
The four minima belong to this linear t2-only model, not to the real silicon
vacancy, which distorts tetragonally with one electron in the triplet.
Adding the a1 mixing, estimated below only at fixed Q, to the model with the
example inputs turns the trigonal points into saddles once the atoms relax.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, fsolve
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)
G = np.zeros((3, 3, 3))
for k in range(3):
    i, j = [m for m in range(3) if m != k]
    G[k, i, j] = G[k, j, i] = 1.0
SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)


def electronic(q, V):
    return V * np.tensordot(q, G, axes=1)


def sheet(q, V, K):
    return np.linalg.eigvalsh(electronic(q, V))[0] + 0.5 * K * (q @ q)


def simplex_search(function, start):
    options = dict(xatol=1e-8, fatol=1e-13, maxiter=6000, maxfev=6000)
    return minimize(function, start, method="Nelder-Mead", options=options)


def distinct(points, tolerance):
    found = []
    for p in points:
        if all(np.linalg.norm(p - f) > tolerance for f in found):
            found.append(p)
    return found


def find_minima(V, K, starts=40):
    """Search the lowest sheet from random points, in scaled coordinates."""
    length, energy = abs(V) / K, V**2 / K
    ends = []
    for _ in range(starts):
        r = simplex_search(lambda x: sheet(x * length, V, K) / energy,
                           rng.normal(size=3))
        ends.append(r.x)
    return [p * length for p in distinct(ends, 1e-3)]


def hessian(function, point, h):
    n = len(point)
    step = np.eye(n) * h
    out = np.zeros((n, n))
    for a in range(n):
        for b in range(n):
            out[a, b] = (function(point + step[a] + step[b])
                         - function(point + step[a] - step[b])
                         - function(point - step[a] + step[b])
                         + function(point - step[a] - step[b])) / (4 * h * h)
    return out


# Example inputs: rough typical values for a vacancy level in silicon
V_ex, K_ex = 15.0, 600.0            # eV/nm, eV/nm^2
mass_u = 28.09                      # mode mass, one silicon atom
bond_nm = 0.24                      # rough bond length
so_split = 0.04                     # rough spin-orbit splitting, eV
a1_gap = 1.5                        # rough a1-t2 level separation, eV

# Minima, energies, gaps and curvatures, for both signs of the coupling
for V, K in [(1.3, 2.1), (-0.7, 0.9), (V_ex, K_ex)]:
    minima = find_minima(V, K)
    assert len(minima) == 4
    expected = -2 * V / (3 * K) * SIGNS
    for p in minima:
        assert min(np.linalg.norm(expected - p, axis=1)) < 1e-5 * abs(V) / K
        assert abs(sheet(p, V, K) + 2 * V**2 / (3 * K)) < 1e-9 * V**2 / K
        levels = np.linalg.eigvalsh(electronic(p, V))
        assert np.allclose(levels[1:] - levels[0], 2 * V**2 / K, rtol=1e-5)
    h = 1e-3 * abs(V) / K
    curv = np.linalg.eigvalsh(hessian(lambda q: sheet(q, V, K), minima[0], h))
    assert np.allclose(curv / K, [2 / 3, 2 / 3, 1], atol=1e-4)
    saddle = np.array([-V / K, 0.0, 0.0])
    saddle_curv = np.linalg.eigvalsh(
        hessian(lambda q: sheet(q, V, K), saddle, h))
    assert np.allclose(saddle_curv / K, [-1, 1, 1], atol=1e-4)
    assert np.isclose(sheet(saddle, V, K), -V**2 / (2 * K))
    if V == V_ex:
        well, well_curv = minima[0], curv
        E_JT = -sheet(well, V, K)
        barrier = sheet(saddle, V, K) + E_JT
        vertical_gap = levels[1] - levels[0]
        n_minima = len(minima)


# Energy of a fixed orbital after the lattice relaxes (V = K = 1)
def relaxed(c):
    q = -np.array([c @ g @ c for g in G])
    return c @ electronic(q, 1.0) @ c + 0.5 * q @ q


for _ in range(6):
    c = rng.normal(size=3)
    c /= np.linalg.norm(c)
    direct = minimize(lambda q: c @ electronic(q, 1.0) @ c + 0.5 * q @ q,
                      np.zeros(3)).fun
    s = (1 - np.sum(c**4)) / 2
    assert abs(direct + 2 * s) < 1e-8 and abs(relaxed(c) - direct) < 1e-8


# Count all stationary orbitals on the unit sphere, c and -c being one state
def gradient(c, h=1e-4):
    return np.array([(relaxed(c + h * e) - relaxed(c - h * e)) / (2 * h)
                     for e in np.eye(3)])


def stationarity(u):
    c, multiplier = u[:3], u[3]
    return np.append(gradient(c) - multiplier * c, c @ c - 1)


projectors = []
for _ in range(300):
    c = rng.normal(size=3)
    c /= np.linalg.norm(c)
    u, _, flag, _ = fsolve(stationarity, np.append(c, c @ gradient(c)),
                           full_output=True, epsfcn=1e-10)
    if flag == 1 and np.max(np.abs(stationarity(u))) < 1e-7:
        projectors.append(np.outer(u[:3], u[:3]))
stationary = distinct(projectors, 1e-2)
state_energy = np.array([-(1 - np.sum(np.diag(p)**2)) for p in stationary])
counts = [int(np.sum(np.abs(state_energy - e) < 1e-4))
          for e in (0, -1 / 2, -2 / 3)]
assert len(stationary) == 13 and counts == [3, 6, 4]

# Competition with an e mode on the full five-dimensional surface
E_THETA = np.diag([0.5, 0.5, -1.0])
E_EPS = np.diag([-np.sqrt(3) / 2, np.sqrt(3) / 2, 0.0])


def sheet_five(x, F):
    h = electronic(x[:3], 1.0) + F * (x[3] * E_THETA + x[4] * E_EPS)
    return np.linalg.eigvalsh(h)[0] + 0.5 * x @ x


for F in (0.9, 1.4):
    runs = [simplex_search(lambda x: sheet_five(x, F), rng.normal(size=5))
            for _ in range(10)]
    best = min(runs, key=lambda r: r.fun)
    assert abs(best.fun + max(2 / 3, F**2 / 2)) < 1e-6
    trigonal = np.linalg.norm(best.x[:3]) > np.linalg.norm(best.x[3:])
    assert trigonal == (2 / 3 > F**2 / 2)

# Four dangling orbitals around a vacancy; hopping depends on distance only
sites = SIGNS / np.sqrt(3)
orbitals = np.column_stack([np.ones(4), SIGNS]) / 2      # a1, x, y, z


def hopping(positions):
    d = np.linalg.norm(positions[:, None] - positions[None], axis=2)
    return -np.exp(-d) * (1 - np.eye(4))


def mode_coupling(mode, h=1e-4):
    slope = (hopping(sites + h * mode) - hopping(sites - h * mode)) / (2 * h)
    return orbitals.T @ slope @ orbitals


t2_values, a1_values = [], []
for k in range(3):
    shift = np.zeros((4, 3))
    shift[:, k] = 0.5                                    # rigid translation
    mode = SIGNS[:, [k]] * sites / 2
    mode = mode - np.sum(mode * shift) * shift
    mode /= np.linalg.norm(mode)
    D = mode_coupling(mode)
    i, j = [m for m in range(3) if m != k]
    strength = D[1 + i, 1 + j]
    assert abs(strength) > 0.01
    assert np.allclose(D[1:, 1:], strength * G[k], atol=1e-7)
    assert np.allclose(np.delete(D[0, 1:], k), 0, atol=1e-7)
    t2_values.append(strength)
    a1_values.append(D[0, 1 + k])
assert np.ptp(t2_values) < 1e-7
e_mode = sites * np.array([-1, -1, 2])
e_mode /= np.linalg.norm(e_mode)
D = mode_coupling(e_mode)
F_pair = D[3, 3]
assert np.allclose(D[1:, 1:], -F_pair * E_THETA, atol=1e-7)
assert np.allclose(D[0, 1:], 0, atol=1e-7)
e_ratio = abs(F_pair / t2_values[0])
a1_ratio = abs(a1_values[0] / t2_values[0])
F_ex = e_ratio * V_ex
E_e = F_ex**2 / (2 * K_ex)
F_limit = np.sqrt(2 * K_ex * E_JT)
assert abs(E_e / E_JT - 1) < 1e-5                       # tie at equal stiffness

# Mixing with the filled a1 level: two electrons in a1, one in t2
four = np.zeros((4, 4))
four[0, 0] = -a1_gap
four[1:, 1:] = electronic(well, V_ex)
unmixed = np.linalg.eigvalsh(four)
four[0, 1:] = four[1:, 0] = a1_ratio * V_ex * well
mixed = np.linalg.eigvalsh(four)
a1_shift = (2 * mixed[0] + mixed[1]) - (2 * unmixed[0] + unmixed[1])

# Spin-orbit coupling at a well
L = np.zeros((3, 3, 3), complex)
for a, b, c in itertools.permutations(range(3)):
    L[a, b, c] = -1j * np.linalg.det(np.eye(3)[[a, b, c]])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(L[k], pauli[k] / 2) for k in range(3))
lam = so_split / np.ptp(np.linalg.eigvalsh(LS))
H_well = np.kron(electronic(well, V_ex), np.eye(2))
so_shift = (np.linalg.eigvalsh(H_well + lam * LS)[0]
            - np.linalg.eigvalsh(H_well)[0])
# second-order estimate; next order is smaller by about lam / gap
assert abs(so_shift / (-lam**2 / (6 * E_JT)) - 1) < 0.05

# Cubic elastic term of rough size K / bond length
cubic = K_ex / bond_nm
length, energy = V_ex / K_ex, V_ex**2 / K_ex
cubic_energies = []
for sign in SIGNS:
    r = simplex_search(
        lambda x: (sheet(x * length, V_ex, K_ex)
                   + cubic * np.prod(x * length)) / energy, -2 / 3 * sign)
    cubic_energies.append(r.fun * energy)
assert np.ptp(cubic_energies) < 1e-8
cubic_shift = np.mean(cubic_energies) + E_JT

# Quantum motion: full vibronic Hamiltonian in units of the phonon energy
K_SI = K_ex * const.e / 1e-18
omega = np.sqrt(K_SI / (mass_u * const.atomic_mass))
phonon = const.hbar * omega / const.e


def vibronic_ground(parity, n_max):
    """Lowest level in one sector of the three twofold rotations."""
    g = V_ex * np.sqrt(phonon / (2 * K_ex)) / phonon
    index = {}
    for n in itertools.product(range(n_max + 1), repeat=3):
        if sum(n) > n_max:
            continue
        for i in range(3):
            px = (-1)**(n[1] + n[2] + (i != 0))
            py = (-1)**(n[0] + n[2] + (i != 1))
            if (px, py) == parity:
                index[(i, n)] = len(index)
    rows, cols, vals = [], [], []
    for (i, n), p in index.items():
        rows.append(p)
        cols.append(p)
        vals.append(sum(n) + 1.5)
        for m in range(3):
            if m == i:
                continue
            up = tuple(n[a] + (a == m) for a in range(3))
            target = index.get((3 - i - m, up))
            if target is not None:
                element = g * np.sqrt(n[m] + 1)
                rows += [p, target]
                cols += [target, p]
                vals += [element, element]
    size = len(index)
    H = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    start = rng.normal(size=size)
    return eigsh(H, k=1, which="SA", v0=start,
                 return_eigenvectors=False)[0] * phonon


splittings = []
for n_max in (29, 33):
    triplet = vibronic_ground((1, -1), n_max)
    singlet = vibronic_ground((1, 1), n_max)
    splittings.append(singlet - triplet)
tunnel = splittings[-1]
assert tunnel > 0 and abs(splittings[0] / tunnel - 1) < 0.02
soft_phonon = phonon * np.sqrt(well_curv[0] / K_ex)
harmonic = -E_JT + phonon / 2 + soft_phonon
# anharmonic corrections are of relative order phonon / E_JT
assert abs(triplet - harmonic) < 0.1 * phonon

kB = const.k / const.e
attempt = omega / (2 * np.pi)
rate = {T: attempt * np.exp(-barrier / (kB * T)) for T in (20, 300)}

print(f"coupling V (input): {V_ex:.1f} eV/nm")
print(f"stiffness K (input): {K_ex:.1f} eV/nm^2")
print(f"mode mass (input): {mass_u:.2f} u")
print(f"V^2/K: {V_ex**2 / K_ex:.4f} eV")
print(f"number of minima found: {n_minima}")
print(f"stationary orbitals at 0, -V^2/2K, -2V^2/3K: {counts}")
print(f"size of each coordinate at a well: {abs(well[0]):.5f} nm")
print(f"length of Q at a well: {np.linalg.norm(well):.5f} nm")
print(f"stabilization energy E_JT: {E_JT:.4f} eV")
print(f"E_JT divided by V^2/K: {E_JT * K_ex / V_ex**2:.6f}")
print(f"elastic energy at a well: {0.5 * K_ex * well @ well:.4f} eV")
print(f"electronic energy at a well: {levels[0]:.4f} eV")
print(f"vertical gap at a well: {vertical_gap:.4f} eV")
print(f"barrier between wells: {barrier * 1e3:.2f} meV")
print("curvatures at a well / K:", np.round(well_curv / K_ex, 4))
print("curvatures at a saddle / K:", np.round(saddle_curv / K_ex, 4))
print(f"phonon energy, stiffness K: {phonon * 1e3:.2f} meV")
print(f"phonon energy, soft pair at a well: {soft_phonon * 1e3:.2f} meV")
print(f"E_JT / phonon energy: {E_JT / phonon:.2f}")
print(f"e to t2 coupling ratio F/V, pair model: {e_ratio:.4f}")
print(f"e coupling F for the example: {F_ex:.2f} eV/nm")
print(f"e-mode stabilization, equal stiffness: {E_e:.4f} eV")
print(f"largest F that keeps trigonal wells: {F_limit:.2f} eV/nm")
print(f"a1-t2 separation (rough input): {a1_gap:.1f} eV")
print(f"a1 to t2 coupling ratio, pair model: {a1_ratio:.4f}")
print(f"a1 mixing, energy change at fixed Q: {a1_shift:.4f} eV")
print(f"spin-orbit splitting (rough input): {so_split * 1e3:.0f} meV")
print(f"spin-orbit shift of a well: {so_shift * 1e3:.3f} meV")
print(f"bond length (rough input): {bond_nm:.2f} nm")
print(f"cubic elastic coefficient: {cubic:.0f} eV/nm^3")
print(f"cubic shift, same for four wells: {cubic_shift * 1e3:.2f} meV")
print(f"vibronic ground energy: {triplet:.5f} eV")
print(f"harmonic estimate of it: {harmonic:.5f} eV")
print(f"tunnelling splitting: {tunnel * 1e6:.2f} micro-eV")
print(f"tunnelling frequency: {tunnel * const.e / const.h:.2e} Hz")
print(f"attempt frequency: {attempt:.2e} Hz")
for T in rate:
    print(f"thermal energy at {T} K: {kB * T * 1e3:.2f} meV")
    print(f"classical hopping rate without tunnelling at {T} K: {rate[T]:.2e} 1/s")
print("all tests passed")
```

Running it gives:

```
coupling V (input): 15.0 eV/nm
stiffness K (input): 600.0 eV/nm^2
mode mass (input): 28.09 u
V^2/K: 0.3750 eV
number of minima found: 4
stationary orbitals at 0, -V^2/2K, -2V^2/3K: [3, 6, 4]
size of each coordinate at a well: 0.01667 nm
length of Q at a well: 0.02887 nm
stabilization energy E_JT: 0.2500 eV
E_JT divided by V^2/K: 0.666667
elastic energy at a well: 0.2500 eV
electronic energy at a well: -0.5000 eV
vertical gap at a well: 0.7500 eV
barrier between wells: 62.50 meV
curvatures at a well / K: [0.6667 0.6667 1.    ]
curvatures at a saddle / K: [-1.  1.  1.]
phonon energy, stiffness K: 29.88 meV
phonon energy, soft pair at a well: 24.40 meV
E_JT / phonon energy: 8.37
e to t2 coupling ratio F/V, pair model: 1.1547
e coupling F for the example: 17.32 eV/nm
e-mode stabilization, equal stiffness: 0.2500 eV
largest F that keeps trigonal wells: 17.32 eV/nm
a1-t2 separation (rough input): 1.5 eV
a1 to t2 coupling ratio, pair model: 1.0000
a1 mixing, energy change at fixed Q: -0.1614 eV
spin-orbit splitting (rough input): 40 meV
spin-orbit shift of a well: -0.482 meV
bond length (rough input): 0.24 nm
cubic elastic coefficient: 2500 eV/nm^3
cubic shift, same for four wells: -12.98 meV
vibronic ground energy: -0.21085 eV
harmonic estimate of it: -0.21066 eV
tunnelling splitting: 25.83 micro-eV
tunnelling frequency: 6.25e+09 Hz
attempt frequency: 7.23e+12 Hz
thermal energy at 20 K: 1.72 meV
classical hopping rate without tunnelling at 20 K: 1.29e-03 1/s
thermal energy at 300 K: 25.85 meV
classical hopping rate without tunnelling at 300 K: 6.44e+11 1/s
all tests passed
```
